# Can a dopant move up its own concentration gradient?

**The argument under review.** The manuscript considers a silicon layer that contains phosphorus at uniform concentration. A second, slower donor is present at much higher concentration in the part near one end. The layer is annealed, and the manuscript asks whether the phosphorus profile can change. It answers no, in three steps.

(a) Dopants move by random jumps, so their flux is $J=-D\,C'$ with $D>0$.

(b) The built-in field multiplies $D$ by a factor between 1 and 2, which cannot reverse the flux.

(c) Unmixing a uniform dopant would lower its entropy of mixing, which the second law forbids.

The manuscript concludes that a phosphorus peak found beside the heavy layer after the anneal must have been there before it. Each step contains something true, but the conclusion does not follow. I take the steps in turn.

## Comment 1: the jumps are biased

Let $x$ point out of the heavy layer, and count flux towards larger $x$ as positive. The dopant is fully ionised and dilute, with charge $zq$, where $z=+1$ for a donor and $-1$ for an acceptor. Write the electrostatic potential as $(kT/q)\varphi$.

Consider neighbouring planes a distance $a$ apart. Without a field, a dopant jumps from either plane to the other at rate $\Gamma$. With a field, the energy difference between the planes is $kT\,z a\varphi'$. If the barrier lies midway, it is raised by half of this for a forward jump and lowered by half for a backward jump. With $u=za\varphi'/2$ and $C$ the concentration midway,

$$J=a\Gamma\left[\left(C-\tfrac a2C'\right)e^{-u}-\left(C+\tfrac a2C'\right)e^{u}\right]
=-a\Gamma\left[aC'\cosh u+2C\sinh u\right].$$

For $|u|\ll1$, $\cosh u\approx1$ and $2\sinh u\approx za\varphi'$. With $D=a^2\Gamma$,

$$J=-D\,(C'+zC\varphi'). \tag{1}$$

Step (a) has dropped the second term. That term does not vanish when $C'=0$.

Electrons and holes equilibrate much faster than dopants move. For non-degenerate carriers, $n=n_ie^{\varphi}$ and $p=n_ie^{-\varphi}$, with $n_i$ the intrinsic density, so $\varphi'=n'/n$. Equation (1) becomes

$$J=-\frac Dn\,(Cn)'\ \ \text{(donor)},\qquad J=-Dn\left(\frac Cn\right)'\ \ \text{(acceptor)}.$$

A donor therefore moves down the gradient of $Cn$, which can be opposite to the gradient of $C$.

The same sign rule holds when the dopant moves by pairing with a point defect of charge $cq$. If the defects are in equilibrium, their density varies as $e^{-c\varphi}$, and the pair density is $P=KCe^{-c\varphi}$ with $K$ constant. The pair carries charge $(z+c)q$, so its flux is proportional to

$$-\left[P'+(z+c)P\varphi'\right]=-Ke^{-c\varphi}\left[C'-cC\varphi'+(z+c)C\varphi'\right]=-Ke^{-c\varphi}\left[C'+zC\varphi'\right].$$

The defect charge makes the effective diffusivity depend on $n$, but the bracket is that of equation (1).

## Comment 2: the factor between 1 and 2 belongs to a lone dopant

To judge step (b) we need the field. Let $N=\sum_j z_jC_j$ be the net doping. Poisson's equation for permittivity $\varepsilon$ is

$$\frac{kT}{q}\,\varepsilon\varphi''=-q(p-n+N).$$

Since $n-p=2n_i\sinh\varphi$, this is

$$\lambda^2\varphi''=\sinh\varphi-\frac{N}{2n_i},\qquad \lambda^2=\frac{\varepsilon kT}{2q^2n_i}.$$

When the doping varies over lengths much greater than $\lambda$, the left side is small and $n-p=N$. Differentiating $2n_i\sinh\varphi=N$ gives $2n_i\cosh\varphi\,\varphi'=N'$. The factor in front of $\varphi'$ is $S=n+p$, and $S^2=(n-p)^2+4np$, so

$$\varphi'=\frac{N'}{S},\qquad S=\sqrt{N^2+4n_i^2}.$$

Now separate the dopant of interest from the others, $N=zC+N_o$. Substituting in (1) and using $z^2=1$,

$$J=-D\left[\left(1+\frac CS\right)C'+z\,\frac CS\,N_o'\right]. \tag{2}$$

If no other dopant is present, the last term is absent and $S=\sqrt{C^2+4n_i^2}>C$. The remaining factor lies between 1 and 2, and the flux is downhill. This is the manuscript's result, and for a lone dopant it is right as long as neutrality holds. At edges only a few $\lambda$ wide the factor can exceed 2. As a test, hopping fluxes were computed in a numerical Poisson potential for a lone Gaussian donor profile with a peak of $5\times10^{19}\ \mathrm{cm^{-3}}$. They gave factors from 1.00 to 1.93.

With a second profile the last term can win. Motion is uphill when $JC'>0$, that is, when

$$\left(1+\frac CS\right)C'^2+z\,\frac CS\,N_o'C'<0.$$

The first term is positive, so $zN_o'$ must have the opposite sign to $C'$. Dividing by $|C'|\,C/S$ then gives the condition on size:

$$|N_o'|>\left(1+\frac SC\right)|C'|. \tag{3}$$

For a dilute species $S/C$ is large, so the other profile must be much the steeper in absolute terms. Take $C=10^{18}$ and $N_o=2.5\times10^{19}\ \mathrm{cm^{-3}}$, with $n_i=10^{19}\ \mathrm{cm^{-3}}$ and $|N_o'|=4.7\times10^{17}\ \mathrm{cm^{-3}/nm}$. Then $S=\sqrt{2.6^2+4}\;n_i=3.28\,n_i$ and $1+S/C=33.8$. The dopant climbs any opposing gradient below $4.7\times10^{17}/33.8=1.4\times10^{16}\ \mathrm{cm^{-3}/nm}$. The slope at which the hopping flux vanishes in the Poisson potential agrees with this threshold to better than 0.1%.

## Comment 3: a uniform profile becomes uneven, then moves uphill

For the manuscript's initial state, $C=C_0$ everywhere, equation (1) gives $J=-DC_0\varphi'$ for a donor. Since $\varphi$ falls outwards, phosphorus is driven out of the heavy layer. Taking $D$ constant, conservation $\partial_tC=-J'$ gives, to first order in time,

$$C\approx C_0\,(1+Dt\,\varphi'').$$

Phosphorus is lost at the shoulder of the heavy profile, where $\varphi''<0$, and gained at its foot, where $\varphi''>0$. At the point of strongest field $\varphi'$ has its minimum, so $\varphi'''>0$ there, barring a degenerate minimum. Hence $C'\approx C_0Dt\,\varphi'''>0$ while $J>0$. The dopant has made a gradient and is moving up it. Spreading of the heavy donor alters $\varphi$ at order $t$ and so affects $C$ only at order $t^2$.

How large can the effect become? Consider a trace dopant and a frozen, sharp step in the heavy doping. Equation (1) can be written

$$(Ce^{z\varphi})'=-\frac{J}{D}\,e^{z\varphi}.$$

Across a step of vanishing width a finite flux produces no jump in $Ce^{z\varphi}$. The concentrations on the two sides therefore obey

$$\frac{C_{\rm in}}{C_{\rm out}}=k=\left(\frac{n_{\rm out}}{n_{\rm in}}\right)^{z}.$$

Away from the step there is no field, and ordinary diffusion applies. With $y$ the distance from the step and diffusivities $D_{\rm in}$ and $D_{\rm out}$, the solutions that tend to $C_0$ far away are

$$C_0+(C_{\rm out}-C_0)\,\mathrm{erfc}\frac{y}{2\sqrt{D_{\rm out}t}},\qquad
C_0-(C_0-C_{\rm in})\,\mathrm{erfc}\frac{y}{2\sqrt{D_{\rm in}t}},$$

outside and inside respectively. The slope of $\mathrm{erfc}$ at zero is $-2/\sqrt\pi$, so the outward fluxes at the step are $(C_{\rm out}-C_0)\sqrt{D_{\rm out}/\pi t}$ and $(C_0-C_{\rm in})\sqrt{D_{\rm in}/\pi t}$. They must be equal. With $r=\sqrt{D_{\rm in}/D_{\rm out}}$ and $C_{\rm in}=kC_{\rm out}$,

$$C_{\rm out}-C_0=r\,(C_0-kC_{\rm out})\quad\Rightarrow\quad C_{\rm out}=\frac{1+r}{1+rk}\,C_0. \tag{4}$$

For equal diffusivities, $C_{\rm out}=2C_0/(1+k)$ and $C_{\rm in}=2kC_0/(1+k)$. These values do not change with time while the diffusion length is long compared with the step width and short compared with the layer. In this limit the uphill stretch is the step itself: on both sides of it the donor flows downhill.

An acceptor has $z=-1$ and $k>1$. It is drawn into the heavy donor layer and leaves a depleted zone outside. Hopping calculations for both signs, with a step of $5n_i$, a screening length set artificially to 0.02 nm so that the potential step is sharp, equal diffusivities of $1\ \mathrm{nm^2/s}$ and 600 s of anneal, followed these profiles to within $0.003\,C_0$.

## Comment 4: the second law concerns the whole system

Step (c) is right that the phosphorus, taken alone, becomes less mixed. But the carriers and the other dopant also contribute to the free energy. With densities in units of $n_i$ and the field energy neglected, as neutrality allows,

$$\frac{F}{kT}=\int\Big[\sum_jC_j(\ln C_j-1)+n(\ln n-1)+p(\ln p-1)\Big]dx.$$

A small change gives the integrand $\sum_j\ln C_j\,\delta C_j+\ln n\,\delta n+\ln p\,\delta p$. Here $\ln n=\varphi$ and $\ln p=-\varphi$, while neutrality requires $\delta n-\delta p=\sum_jz_j\,\delta C_j$. The integrand is therefore $\sum_j\mu_j\,\delta C_j$, with $\mu_j=\ln C_j+z_j\varphi$.

Equation (1) is $J_j=-D_jC_j\mu_j'$. Using $\partial_tC_j=-J_j'$ and integrating by parts with closed ends,

$$\frac{d}{dt}\frac{F}{kT}=\sum_j\int J_j\mu_j'\,dx=-\sum_j\int\frac{J_j^2}{D_jC_j}\,dx\le0.$$

Uphill motion thus lowers the total free energy. The quantity that drives each dopant is $\mu_j$, not $C_j$ alone.

The same reasoning shows why the effect is transient. The decrease of $F$ ends when every flux is zero, so $C_j=A_je^{-z_j\varphi}$ with constant $A_j$. Neutrality then requires

$$2n_i\sinh\varphi-\sum_jz_jA_je^{-z_j\varphi}=0.$$

The derivative of the left side with respect to $\varphi$ is $2n_i\cosh\varphi+\sum_jA_je^{-z_j\varphi}>0$, so there is a single root. The potential is the same everywhere, and all profiles are flat. This needs every dopant to be mobile. If the heavy profile were frozen, phosphorus would settle at constant $Cn$ and stay uneven.

## Comment 5: numbers for the manuscript's case

Take 1273 K, where $kT/q=0.1097$ V, with rough values $n_i=10^{19}\ \mathrm{cm^{-3}}$ and diffusivities of 1 and $0.1\ \mathrm{nm^2/s}$ for phosphorus and the slow donor. Phosphorus starts at $10^{18}\ \mathrm{cm^{-3}}$. The heavy donor has a plateau of $5\times10^{19}\ \mathrm{cm^{-3}}$ that ends near $x=100$ nm with an error-function edge of length 10 nm. The region is 400 nm long and closed. Here $\lambda=1.9$ nm, so neutrality is a fair approximation: it gives a peak field of 0.106 MV/cm, and Poisson's equation gives 0.100 MV/cm.

From $n=(N+S)/2$, the electron densities are $5.29\,n_i$ in the plateau and $1.05\,n_i$ outside. Their ratio is 5.03, so $k=0.199$. Equation (4) with $r=1$ gives $C_{\rm out}=1.67\,C_0$ and $C_{\rm in}=0.33\,C_0$.

The transport equation for both mobile donors gives the following extremes of phosphorus.

| Time (s) | Maximum $C/C_0$ | Minimum $C/C_0$ |
|---|---|---|
| 10 | 1.08 at 110 nm | 0.94 at 95 nm |
| 60 | 1.24 at 113 nm | 0.81 at 94 nm |
| 600 | 1.41 at 128 nm | 0.69 at 86 nm |
| 3600 | 1.44 at 163 nm | 0.63 at 60 nm |

The sharp-step values are not reached. At 60 s the diffusion length $2\sqrt{Dt}$ of phosphorus is only 15 nm, comparable with the edge, so the step does not yet act as sharp. By 3600 s the largest single cause is that the heavy donor itself spreads and weakens the field. If it were frozen, the maximum at that time would be 1.56 instead of 1.44, which is about half of the shortfall from 1.67.

At 60 s the largest uphill flux is at $x=108$ nm. There $C=1.13\times10^{18}\ \mathrm{cm^{-3}}$ and $C'=+3.5\times10^{16}\ \mathrm{cm^{-3}/nm}$. Since $1\ \mathrm{nm}=10^{-7}$ cm, the gradient term is

$$-DC'=-3.5\times10^{16}\times10^{-7}=-3.5\times10^{9}\ \mathrm{cm^{-2}\,s^{-1}}.$$

The field term is $+8.1\times10^{9}$ and the total is $+4.5\times10^{9}\ \mathrm{cm^{-2}\,s^{-1}}$. The manuscript's step (a) would give the wrong sign. The phosphorus content to the left of this point falls at the same rate, as it must.

The dose in the first 100 nm falls to 0.48 of its initial value after about $2\times10^4$ s, or six hours, and then rises again. By $2\times10^6$ s the profile is flat; this time is set by the closed 400 nm region, and in a 1200 nm region the phosphorus still varies by $0.16\,C_0$ at that time. "Transient" therefore refers here to hours and days. An anneal of up to about 20 minutes ends while the peak is still growing; the peak then levels off, near $1.44\,C_0$ at 40 to 60 minutes for these inputs.

## Comment 6: how far this represents real silicon

The inputs are in the regime of phosphorus beside arsenic near 1000 °C. The plateau is on the low side, since heavily doped contact layers can exceed $10^{20}\ \mathrm{cm^{-3}}$. So is the diffusivity of the slow donor: arsenic at such densities moves several times faster, which would shorten the time needed to flatten the profiles and also lower the peak. With a constant 0.7 instead of $0.1\ \mathrm{nm^2/s}$, the maximum at 600 s is 1.22 instead of 1.41 times $C_0$. This probably overstates the loss, because arsenic moves more slowly in the outer part of the edge, where $n$ is lower. The intrinsic density matters: $7\times10^{18}\ \mathrm{cm^{-3}}$ would raise the electron ratio from 5.0 to 6.9.

The constant diffusivity is also a simplification, because donors in silicon diffuse faster where $n$ is high. If both diffusivities are scaled by $n/n_i$, the peak at 60 s rises from 1.24 to 1.46 times $C_0$; with $(n/n_i)^2$ it rises to 1.88. The last value exceeds the equal-diffusivity estimate of 1.67. Equation (4) allows this, since $C_{\rm out}$ grows with $r$ when $k<1$. Both scalings are steep for phosphorus, however. A common fit to its measured diffusivity (Fair's) rises by a factor of about 1.7 between $n=n_i$ and the plateau, or 2.2 if $n_i=7\times10^{18}\ \mathrm{cm^{-3}}$. Giving phosphorus alone the shape of this fit, with $n_i=10^{19}\ \mathrm{cm^{-3}}$, raises the 60 s peak only from 1.24 to about 1.27.

Other corrections may then matter as much. Space charge lowers the 60 s peak from 1.24 to 1.22. The drive $\ln(n_{\rm in}/n_{\rm out})=1.62$ gains 0.06 from electron degeneracy. It loses about 0.39 because dense carriers screen, and so lower the energy of, both electrons and donor ions, and about 0.2 more because each added electron also strengthens the screening of the ions already present; this is a Debye–Hückel estimate, made at densities too high for that theory to be accurate, so it shows only the sign and rough size. With the loss of 0.39 alone the corrected drive is 1.29, which gives $k=0.28$ and lowers the sharp-step peak from 1.67 to about $1.57\,C_0$; with the full loss of about 0.6 the drive is 1.07, $k=0.34$ and the peak about $1.49\,C_0$. The bias per hop is at most $|u|=0.011$, so the linear form of (1) is safe.

The assumption most exposed after implantation is that of equilibrium point defects. Phosphorus moves largely with interstitials, and implant damage releases them unevenly. If their supersaturation is $s(x)$, the pair density in Comment 1 gains a factor $s$, and the bracket in (1) becomes $C'+zC\varphi'+C(\ln s)'$. For uniform phosphorus the drive is cancelled if $sn$ is constant, which needs a supersaturation 5.0 times higher outside the heavy layer than inside. The opposite gradient would strengthen the expulsion. The numbers above thus apply only if the phosphorus is still uniform when the damage has annealed out. They also leave out loss at the surface and clustering of the heavy donor.

**Requested revision.** The inference from a final peak to an initial one should be withdrawn. The authors should instead ask which initial profiles are consistent with the final one. To do so, they can solve equation (2) forward in time for both species together, with diffusivities that depend on $n$, and compare the results with the measured final profiles. The answer need not be unique, because diffusion erases fine detail and different initial profiles can end almost alike. The numerical output below gives further values for the case treated here.

## Calculated quantities

```
Temperature: 1273 K; kT/q: 0.1097 V
Intrinsic density (rough): 1.0e+19 cm^-3
Relative permittivity (rough): 11.7
Initial phosphorus: 1.0e+18 cm^-3
Heavy donor plateau: 5.0e+19 cm^-3
Diffusivities P, heavy donor: 1.0, 0.1 nm^2/s
Region, edge, edge width: 400, 100, 10 nm
Intrinsic Debye length: 1.88 nm
Peak initial field, Poisson: 0.0998 MV/cm
Peak initial field, neutral: 0.1056 MV/cm
Electron ratio n_in/n_out: 5.031
Sharp-step estimate C_out/C0: 1.668
Sharp-step estimate C_in/C0: 0.332
t=10 s: max P/P0 1.076 at 110.5 nm, min 0.940 at 95.5 nm
t=60 s: max P/P0 1.239 at 113.5 nm, min 0.814 at 94.5 nm
t=600 s: max P/P0 1.411 at 128.5 nm, min 0.686 at 86.5 nm
t=3600 s: max P/P0 1.439 at 163.5 nm, min 0.627 at 60.5 nm
t=36000 s: max P/P0 1.475 at 375.5 nm, min 0.455 at 0.5 nm
Uphill face at 60 s: x = 108 nm
P there: 1.133e+18 cm^-3
P gradient there: 3.535e+16 cm^-3/nm
Gradient part of flux: -3.535e+09 cm^-2 s^-1
Field part of flux: 8.060e+09 cm^-2 s^-1
Total flux: 4.525e+09 cm^-2 s^-1
Flux from mass balance: 4.525e+09 cm^-2 s^-1
Least P dose in first 100 nm: 0.475 of initial
Time of least dose: 21544 s (time grid about 8%)
P spread/P0 at 2.00e+06 s: 3.1e-08
Free-energy fall / dissipation at 60 s: 1.0017
Lone-dopant factor: 1.000 to 1.929
Threshold slope, hopping/law: 0.9996
Flux law error, wide profile: 0.28 % of peak
Sharp-step law error: 0.0026 of C0
Neutral run against hopping: 0.04 % of P span
Peak P/P0 at 60 s, hopping, neutral: 1.239
Peak P/P0 at 60 s, hopping, real Debye: 1.223
Peak P/P0 at 60 s, D ~ n/ni: 1.460
Peak P/P0 at 60 s, D ~ (n/ni)^2: 1.878
Drive ln(n_in/n_out): 1.616
Degeneracy change of drive: +0.061
Screening change of drive (estimate): -0.390
Corrected drive: 1.286
Neutral/ionised donors (estimate): 0.042
Hop bias qEa/(2kT), a=0.235 nm: 0.0107
n_in/n_out if ni = 7e18 cm^-3: 6.91
Cancelling interstitial ratio out/in: 5.03
```
